# Static polarisation and screening in a two-dimensional electron layer, part 1

(Sections cited here and not found follow in the second part.)

## First half: the polarisation at zero temperature

Electrons in a silicon inversion layer are bound against the oxide and free to move along it. Charges in the oxide and at the interface scatter them and so limit the mobility, and the electrons weaken this scattering by rearranging themselves around the charges. The problem is to find how strongly a static potential of wave vector \(\mathbf q\) is screened, and over what range of \(q\) the screening strength is the same.

The first half treats electrons confined to a plane of area \(A\), at temperature \(T=0\), with energy

\[
\varepsilon_{\mathbf k}=\frac{\hbar^2k^2}{2m}.
\]

The mass \(m\) is isotropic. Each wave vector can be occupied \(g=g_sg_v\) times, where \(g_s\) counts spins and \(g_v\) counts equivalent valleys. The occupation \(f(\mathbf k)\) is 1 for \(k<k_F\) and 0 for \(k>k_F\), with the Fermi energy \(E_F=\hbar^2k_F^2/2m\). The electrons respond independently to a total static potential energy

\[
U(\mathbf r)=U\cos(\mathbf q\cdot\mathbf r),
\]

which already includes whatever field the displaced electrons produce. The polarisation \(\Pi(q)\) is defined through the linear density response,

\[
\delta n(\mathbf r)=-\Pi(q)\,U(\mathbf r).
\]

The minus sign makes \(\Pi\) positive, since electrons leave regions of high potential energy.

### (a) Find \(\Pi(q)\) as an integral over \(\mathbf k\), and its value as \(q\to0\).

**Solution.** The cosine is half the sum of \(e^{i\mathbf q\cdot\mathbf r}\) and \(e^{-i\mathbf q\cdot\mathbf r}\), so it couples the plane wave \(\mathbf k\) to \(\mathbf k+\mathbf q\) and \(\mathbf k-\mathbf q\), each with matrix element \(U/2\). To first order the state becomes

\[
\psi_{\mathbf k}=\frac{e^{i\mathbf k\cdot\mathbf r}}{\sqrt A}
\left[1+\frac U2\sum_{\pm}\frac{e^{\pm i\mathbf q\cdot\mathbf r}}{\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k\pm\mathbf q}}\right].
\]

In \(|\psi_{\mathbf k}|^2\) the first-order term is twice the real part of the correction. The factor 2 cancels the \(1/2\) in \(U/2\), and the real part of either exponential is \(\cos(\mathbf q\cdot\mathbf r)\):

\[
|\psi_{\mathbf k}|^2=\frac1A\left[1+U\cos(\mathbf q\cdot\mathbf r)\sum_\pm\frac1{\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k\pm\mathbf q}}\right].
\]

Now sum over occupied states, with \(\sum_{\mathbf k}\to A\int d^2k/(2\pi)^2\), and compare with the definition of \(\Pi\). The minus sign there reverses both denominators:

\[
\Pi=g\int\frac{d^2k}{(2\pi)^2}\,f(\mathbf k)\left[\frac1{\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}}+\frac1{\varepsilon_{\mathbf k-\mathbf q}-\varepsilon_{\mathbf k}}\right].
\]

In the second term rename \(\mathbf k\) as \(\mathbf k+\mathbf q\). It becomes \(f(\mathbf k+\mathbf q)/(\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k+\mathbf q})\), and therefore

\[
\Pi(q)=g\int\frac{d^2k}{(2\pi)^2}\,
\frac{f(\mathbf k)-f(\mathbf k+\mathbf q)}{\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}} .
\tag{1}
\]

First-order theory is doubtful where \(\varepsilon_{\mathbf k}=\varepsilon_{\mathbf k+\mathbf q}\). Combining the two terms before integrating removes the difficulty. If both states of a pair are occupied, mixing them with each other leaves the space they span unchanged, and so leaves their joint density unchanged. The numerator of (1) is then zero, as it should be. If one state is occupied and the other empty, the occupied one lies lower, so the integrand is positive. Its denominator can vanish only where both states lie on the Fermi circle.

For \(q<2k_F\) this happens at two isolated points. Near such a point, let \(s\) be the distance from the line of equal energies. The integrand grows as \(1/s\), while the strip of contributing states at that distance has a width proportional to \(s\). The integral is finite. At \(q=2k_F\) the two discs \(f(\mathbf k)\) and \(f(\mathbf k+\mathbf q)\) touch, the width goes as \(\sqrt s\), and \(\int ds\,\sqrt s/s\) is still finite.

The Fermi energy has been held fixed. Replacing \(U\) by \(-U\) only shifts the cosine by half a period, so the mean density is an even function of \(U\) and has no linear term. Fixed Fermi energy and fixed mean density therefore give the same linear response at finite \(q\).

As \(q\to0\), the quotient in (1) tends to \(-\partial f/\partial\varepsilon=\delta(\varepsilon-E_F)\). With \(d^2k=2\pi k\,dk\) and \(k\,dk=(m/\hbar^2)\,d\varepsilon\),

\[
\Pi(q\to0)=\frac{g}{2\pi}\,\frac{m}{\hbar^2}\int_0^\infty d\varepsilon\,\delta(\varepsilon-E_F)
=\frac{gm}{2\pi\hbar^2}\equiv D_0 .
\]

This is the density of states per area and energy. A very smooth potential shifts the local band bottom, and the density follows at the rate \(D_0\). The potential is static from the outset, so the electrons have time to reach this equilibrium however long the wave is.

### (b) Show that the two terms of (1) contribute equally, when each is given a suitable meaning.

**Solution.** Let \(\mathbf q\) point along \(x\). Then

\[
\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}
=\frac{\hbar^2}{2m}\left(q^2+2qk_x\right)
=\frac{\hbar^2q}{m}\left(k_x+\frac q2\right).
\]

Each term of (1) taken alone has a pole on the line \(k_x=-q/2\) if that line crosses its disc. Remove the strip \(|k_x+q/2|<\eta\). Since (1) converges, the part removed vanishes as \(\eta\to0\). Outside the strip both terms are finite and may be separated.

In the second term substitute \(\mathbf k=-\mathbf k'-\mathbf q\), which has unit Jacobian. Three things follow:

- \(f(\mathbf k+\mathbf q)=f(-\mathbf k')=f(\mathbf k')\), because the disc is symmetric;
- \(\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}=\varepsilon_{\mathbf k'}-\varepsilon_{\mathbf k'+\mathbf q}\), because energy is even in the wave vector;
- \(k_x+q/2=-(k_x'+q/2)\), so the strip is mapped onto itself.

The second term becomes

\[
-\int\frac{f(\mathbf k')}{\varepsilon_{\mathbf k'}-\varepsilon_{\mathbf k'+\mathbf q}}\,d^2k'
=+\int\frac{f(\mathbf k')}{\varepsilon_{\mathbf k'+\mathbf q}-\varepsilon_{\mathbf k'}}\,d^2k' ,
\]

which equals the first. Letting \(\eta\to0\) with the strip symmetric about the pole defines the principal value, written P. Hence

\[
\Pi(q)=2g\,\mathrm P\!\!\int\frac{d^2k}{(2\pi)^2}\,
\frac{m\,f(\mathbf k)}{\hbar^2q\,(k_x+q/2)} .
\tag{2}
\]

The principal value is not an extra assumption. It records how a finite integral was divided into two parts.

### (c) Reduce \(\Pi/D_0\) to a single integral that depends on \(u=q/2k_F\) alone.

**Solution.** The denominator of (2) does not contain \(k_y\). At fixed \(k_x\), the integral of \(f\) over \(k_y\) is the length of the chord cut from the Fermi disc, \(2\sqrt{k_F^2-k_x^2}\). Thus

\[
\Pi=\frac{2g}{4\pi^2}\,\frac{m}{\hbar^2q}\;\mathrm P\!\!\int_{-k_F}^{k_F}
\frac{2\sqrt{k_F^2-k_x^2}}{k_x+q/2}\,dk_x .
\]

Put \(k_x=k_Fx\). The root supplies a factor \(k_F\), while \(dk_x/(k_x+q/2)=dx/(x+u)\) has no dimension. The prefactor is therefore

\[
\frac{gm}{\pi^2\hbar^2}\,\frac{k_F}{q}
=\frac{gm}{\pi^2\hbar^2}\,\frac1{2u}
=\frac{D_0}{\pi u},
\]

and

\[
\frac{\Pi}{D_0}=\frac{I(u)}{\pi u},\qquad
I(u)=\mathrm P\!\!\int_{-1}^{1}\frac{\sqrt{1-x^2}}{x+u}\,dx .
\tag{3}
\]

### (d) Evaluate \(I(u)\) for all \(u>0\) and state \(\Pi(q)\).

Parts (a) to (c) have found the long-wave value \(D_0\) of the polarisation and reduced \(\Pi/D_0\) at any \(q\) to the single integral \(I(u)\) in (3). It remains to evaluate that integral, as part (d) asks, and to apply the result to screening in a silicon inversion layer.
